# A failing check and its repair

Subject: Ligand K pre-edge intensity and ligand p character in a one-hole complex.

```python
"""
Result under test: for one hole in psi* = a*d - b*L, the ligand 1s -> psi*
oscillator strength summed over ligands is
    f = (2/9) * omega * R**2 * b**2 ,
omega = transition energy, R = radial dipole integral 1s -> valence p,
L = normalized-coefficient combination of ligand p orbitals,
b**2 = ligand p character (the squared coefficient).
Independent roads: an interacting Fock-space calculation for the hole
counting, and 3D quadrature over complete orbitals for the dipole strength.
All parameters are round model values. Atomic units unless a name says eV.
"""
import numpy as np
import scipy.sparse as sp
from math import factorial, sqrt, pi
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
BOHR_ANGSTROM = physical_constants["Bohr radius"][0] * 1e10

# ---------- Part 1: interacting electrons in Fock space ----------
# Spatial orbitals: 0 = 1s of ligand 1, 1 = metal d, 2..5 = ligand p.
N_MODES = 12
E_CORE, E_D, E_P = -2820.0, -7.0, -4.0      # eV
U_D, U_P, HOP = 8.0, 4.0, 0.8               # eV


def annihilator(k):
    lower = sp.csr_matrix([[0.0, 1.0], [0.0, 0.0]])
    parity = sp.diags([1.0, -1.0])
    op = sp.identity(1)
    for j in range(N_MODES):
        factor = parity if j < k else (lower if j == k else sp.identity(2))
        op = sp.kron(op, factor, format="csr")
    return op


c = [annihilator(k) for k in range(N_MODES)]
num = [(x.T @ x).tocsr() for x in c]
total_number = sum(num).diagonal()
one = sp.identity(2**N_MODES, format="csr")


def occ(orb):
    return num[2 * orb] + num[2 * orb + 1]


def core_spectrum(holes, attraction):
    """p holes on ligand 1, total 1s->p strength, strength of first line."""
    h = E_CORE * occ(0) + E_D * occ(1) + U_D * num[2] @ num[3]
    for i, sign in enumerate((1, -1, 1, -1)):
        orb = 2 + i
        h = h + E_P * occ(orb) + U_P * num[2 * orb] @ num[2 * orb + 1]
        for s in (0, 1):
            hop = c[2 + s].T @ c[2 * orb + s]
            h = h + sign * HOP * (hop + hop.T)
    h = h - attraction * (2 * one - occ(0)) @ occ(2)
    excite = sum(c[4 + s].T @ c[s] for s in (0, 1))
    idx = np.where(np.abs(total_number - (N_MODES - holes)) < 0.5)[0]

    def block(op):
        return op.tocsr()[idx][:, idx].toarray()

    energy, vec = np.linalg.eigh(block(h))
    ground = vec[:, 0]
    p_holes = 2 - ground @ block(occ(2)) @ ground
    weight = (vec.T @ (block(excite) @ ground))**2
    excited = energy > energy[0] + 1000
    first = energy[excited].min()
    line = weight[excited & (np.abs(energy - first) < 1e-6)].sum()
    return p_holes, weight.sum(), line


Q_VALUES = (0.0, 5.0)
delta = (E_D + U_D) - (E_P + U_P)
coupling = sqrt(4) * HOP
character = 0.5 * (1 - delta / sqrt(delta**2 + 4 * coupling**2))
one_hole = [core_spectrum(1, q) for q in Q_VALUES]
two_hole = [core_spectrum(2, q) for q in Q_VALUES]
for p_holes, total, line in one_hole:
    assert abs(4 * line - character) < 1e-8
    assert abs(total - p_holes) < 1e-8 and abs(total - line) < 1e-8
for p_holes, total, line in two_hole:
    assert abs(total - p_holes) < 1e-8
assert min(line / total for _, total, line in two_hole) < 0.999

# ---------- Part 2: Slater orbitals and the radial integral ----------
Z_1S, Z_2P, Z_3P = 16.5, 6.5, 2.0
BOND_ANGSTROM, OMEGA_EV = 2.25, 2820.0
omega = OMEGA_EV / HARTREE_EV
bond = BOND_ANGSTROM / BOHR_ANGSTROM


def sto_norm(n, z):
    return (2 * z)**(n + 0.5) / sqrt(factorial(2 * n))


def sto(n, z, r):
    return sto_norm(n, z) * r**(n - 1) * np.exp(-z * r)


def moment(n1, z1, n2, z2, k):
    m = n1 + n2 + k
    return (sto_norm(n1, z1) * sto_norm(n2, z2)
            * factorial(m) / (z1 + z2)**(m + 1))


def radial_dipole(z3p):
    s = moment(2, Z_2P, 3, z3p, 0)
    raw = moment(1, Z_1S, 3, z3p, 1) - s * moment(1, Z_1S, 2, Z_2P, 1)
    return raw / sqrt(1 - s**2)


core_overlap = moment(2, Z_2P, 3, Z_3P, 0)
R = radial_dipole(Z_3P)
slope = 2 / 9 * omega * R**2
sensitivity = radial_dipole(1.05 * Z_3P)**2 / R**2
assert sensitivity > 1.1

ligands = bond * np.array([[1, 0, 0], [0, 1, 0], [-1, 0, 0], [0, -1, 0.0]])
signs = np.array([1, -1, 1, -1])


def p_orbital(x, center):
    v = x - center
    r = np.linalg.norm(v, axis=1)
    inward = -center / np.linalg.norm(center)
    radial = (sto(3, Z_3P, r) - core_overlap * sto(2, Z_2P, r))
    radial = radial / sqrt(1 - core_overlap**2)
    return sqrt(3 / (4 * pi)) * (v @ inward) / r * radial


def d_orbital(x, zeta):
    r = np.linalg.norm(x, axis=1)
    angle = (x[:, 0]**2 - x[:, 1]**2) / r**2
    return sqrt(15 / (16 * pi)) * angle * sto(3, zeta, r)


def two_center_grid(first, second):
    """Prolate spheroidal quadrature with foci at two in-plane points."""
    distance = np.linalg.norm(second - first)
    axis = (second - first) / distance
    up = np.array([0, 0, 1.0])
    side = np.cross(axis, up)
    u, w = np.polynomial.legendre.leggauss(80)
    phi = 2 * pi * np.arange(16) / 16
    xi, eta, ph = np.meshgrid(4 + 3 * u, u, phi, indexing="ij")
    half = distance / 2
    along = half * xi * eta
    rho = half * np.sqrt((xi**2 - 1) * (1 - eta**2))
    x = ((first + second) / 2 + along[..., None] * axis
         + (rho * np.cos(ph))[..., None] * up
         + (rho * np.sin(ph))[..., None] * side)
    weight = (3 * w[:, None, None] * w[None, :, None] * 2 * pi / 16
              * half**3 * (xi**2 - eta**2))
    return x.reshape(-1, 3), weight.ravel()


origin = np.zeros(3)
grid_dp, weight_dp = two_center_grid(origin, ligands[0])
p_on_grid = p_orbital(grid_dp, ligands[0])
assert abs(weight_dp @ p_on_grid**2 - 1) < 1e-6

norm_L = 1.0
for i in range(4):
    for j in range(i):
        x, w = two_center_grid(ligands[i], ligands[j])
        pair = w @ (p_orbital(x, ligands[i]) * p_orbital(x, ligands[j]))
        norm_L += 2 * signs[i] * signs[j] * pair / 4

# Local spherical grid around an absorbing ligand.
ur, wr = np.polynomial.legendre.leggauss(80)
uc, wc = np.polynomial.legendre.leggauss(20)
azimuth = 2 * pi * np.arange(20) / 20
rad, cos_t, az = np.meshgrid(1.5 * (ur + 1), uc, azimuth, indexing="ij")
sin_t = np.sqrt(1 - cos_t**2)
local = np.stack([rad * sin_t * np.cos(az), rad * sin_t * np.sin(az),
                  rad * cos_t], axis=-1).reshape(-1, 3)
local_w = (1.5 * wr[:, None, None] * wc[None, :, None] * 2 * pi / 20
           * rad**2).ravel()
local_r = rad.ravel()
core_1s = sto(1, Z_1S, local_r) / sqrt(4 * pi)
core_2p = (sqrt(3 / (4 * pi)) * local / local_r[:, None]
           * sto(2, Z_2P, local_r)[:, None])


def dipole(orbital, center):
    """<1s|r-center|orbital>, with the ligand 2p core projected out."""
    value = orbital(local + center)
    direct = (local_w * core_1s * value) @ local
    overlap_2p = (local_w * value) @ core_2p
    core_dipole = (local_w * core_1s) @ (local * core_2p)
    return direct - core_dipole * overlap_2p


single = dipole(lambda x: p_orbital(x, ligands[0]), ligands[0])
single_f = 2 / 3 * omega * single @ single
assert abs(single_f / slope - 1) < 1e-6


def full_orbital(b2, zeta):
    """Strengths by polarization, Mulliken ligand population, overlap."""
    d_grid = d_orbital(grid_dp, zeta)
    assert abs(weight_dp @ d_grid**2 - 1) < 1e-6
    overlap = 2 * (weight_dp @ (d_grid * p_on_grid))
    b = sqrt(b2)
    a = b * overlap + sqrt(b2 * overlap**2 + 1 - b2 * norm_L)

    def psi(x):
        lig = sum(s * p_orbital(x, A) for s, A in zip(signs, ligands)) / 2
        return a * d_orbital(x, zeta) - b * lig

    m = np.array([dipole(psi, A) for A in ligands])
    strengths = 2 * omega * (m**2).sum(axis=0)
    return strengths, b2 * norm_L - a * b * overlap, overlap


results = {}
for zeta in (3.0, 2.5):
    strengths, mulliken, overlap = full_orbital(character, zeta)
    inferred = strengths.mean() / slope
    assert abs(inferred / character - 1) < 0.20
    assert abs(inferred - character) < abs(inferred - mulliken)
    results[zeta] = (strengths, mulliken, overlap, inferred)
scan = {}
for b2 in (0.2, 0.4, 0.6):
    f_full = full_orbital(b2, 3.0)[0].mean()
    scan[b2] = (f_full, slope * b2)
    assert abs(f_full / (slope * b2) - 1) < 0.10
pol = results[3.0][0]
assert abs(pol[2]) < 1e-8 * pol[0]
assert abs(pol[0] / pol.mean() - 1.5) < 1e-6
assert abs(pol[1] / pol.mean() - 1.5) < 1e-6

# ---------- Printed numbers ----------
print(f"d level, p level: {E_D:.1f}, {E_P:.1f} eV")
print(f"U_d, U_p: {U_D:.1f}, {U_P:.1f} eV")
print(f"hopping per ligand t: {HOP:.2f} eV")
print(f"charge-transfer energy Delta: {delta:.2f} eV")
print(f"total coupling T: {coupling:.2f} eV")
print(f"ligand p character, two-level formula: {character:.4f}")
for q, (p_holes, total, line) in zip(Q_VALUES, one_hole):
    print(f"one hole, core attraction {q:.0f} eV: "
          f"4 x line weight = {4 * line:.4f}")
for q, (p_holes, total, line) in zip(Q_VALUES, two_hole):
    print(f"two holes, core attraction {q:.0f} eV: p holes on ligand 1 = "
          f"{p_holes:.4f}, total = {total:.4f}, "
          f"first-line share = {line / total:.4f}")
print(f"Slater exponents 1s, 2p, 3p: {Z_1S}, {Z_2P}, {Z_3P} 1/bohr")
print(f"bond length: {BOND_ANGSTROM:.2f} angstrom")
print(f"transition energy: {OMEGA_EV:.0f} eV = {omega:.3f} hartree")
print(f"2p-3p radial overlap before orthogonalization: {core_overlap:.4f}")
print(f"radial dipole integral R: {R:.6f} bohr")
print(f"slope f/character, all ligands: {slope:.6f} (no unit)")
print(f"same slope by 3D quadrature: {single_f:.6f} (no unit)")
print(f"f from linear law, all ligands: {slope * character:.6f}")
print(f"f from linear law, per ligand: {slope * character / 4:.6f}")
print(f"R^2 ratio for 5% larger 3p exponent: {sensitivity:.4f}")
print(f"norm <L|L> with ligand overlap: {norm_L:.4f}")
for zeta, (strengths, mulliken, overlap, inferred) in results.items():
    print(f"d exponent {zeta:.1f} 1/bohr: <d|L> = {overlap:.4f}, "
          f"full f = {strengths.mean():.6f}")
    print(f"  character from f = {inferred:.4f}, b^2 = {character:.4f}, "
          f"Mulliken = {mulliken:.4f}")
    print(f"  departure of full f from law: "
          f"{100 * (inferred / character - 1):.2f} %")
for b2, (f_full, f_law) in scan.items():
    print(f"b^2 = {b2:.1f}, d exponent 3.0: full f = {f_full:.6f}, "
          f"law = {f_law:.6f}, departure = {100 * (f_full / f_law - 1):.2f} %")
print(f"polarized f, x and y: {pol[0]:.6f}, {pol[1]:.6f}")
print(f"polarized f, z: {abs(pol[2]):.6f}")
print("no test failed")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 197, in <module>
    assert abs(single_f / slope - 1) < 1e-6
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The local quadrature sphere around the absorbing ligand stopped at 3 bohr and cut off a small outer part of the ligand 2p–3p overlap. The projection onto the 2p core then no longer vanished for the already orthogonal p orbital, and the large 1s–2p dipole integral magnified this to an estimated error of about two parts in a million in the strength, above the allowed one part in a million. The sphere now reaches 4 bohr, where the estimated error is a few parts in a billion. The physics, the tested quantities and all tolerances are unchanged.

The change:

```diff
@@ -168,14 +168,18 @@
         norm_L += 2 * signs[i] * signs[j] * pair / 4
 
-# Local spherical grid around an absorbing ligand.
+# Local spherical grid around an absorbing ligand. Its radius must hold
+# the whole 2p-3p overlap, because the 1s-2p dipole magnifies any loss.
+LOCAL_RADIUS = 4.0
+half_radius = LOCAL_RADIUS / 2
 ur, wr = np.polynomial.legendre.leggauss(80)
 uc, wc = np.polynomial.legendre.leggauss(20)
 azimuth = 2 * pi * np.arange(20) / 20
-rad, cos_t, az = np.meshgrid(1.5 * (ur + 1), uc, azimuth, indexing="ij")
+rad, cos_t, az = np.meshgrid(half_radius * (ur + 1), uc, azimuth,
+                             indexing="ij")
 sin_t = np.sqrt(1 - cos_t**2)
 local = np.stack([rad * sin_t * np.cos(az), rad * sin_t * np.sin(az),
                   rad * cos_t], axis=-1).reshape(-1, 3)
-local_w = (1.5 * wr[:, None, None] * wc[None, :, None] * 2 * pi / 20
-           * rad**2).ravel()
+local_w = (half_radius * wr[:, None, None] * wc[None, :, None]
+           * 2 * pi / 20 * rad**2).ravel()
 local_r = rad.ravel()
 core_1s = sto(1, Z_1S, local_r) / sqrt(4 * pi)
```

Output now:

```
d level, p level: -7.0, -4.0 eV
U_d, U_p: 8.0, 4.0 eV
hopping per ligand t: 0.80 eV
charge-transfer energy Delta: 1.00 eV
total coupling T: 1.60 eV
ligand p character, two-level formula: 0.3509
one hole, core attraction 0 eV: 4 x line weight = 0.3509
one hole, core attraction 5 eV: 4 x line weight = 0.3509
two holes, core attraction 0 eV: p holes on ligand 1 = 0.3136, total = 0.3136, first-line share = 0.9537
two holes, core attraction 5 eV: p holes on ligand 1 = 0.3136, total = 0.3136, first-line share = 0.9744
Slater exponents 1s, 2p, 3p: 16.5, 6.5, 2.0 1/bohr
bond length: 2.25 angstrom
transition energy: 2820 eV = 103.633 hartree
2p-3p radial overlap before orthogonalization: 0.1888
radial dipole integral R: -0.010002 bohr
slope f/character, all ligands: 0.002304 (no unit)
same slope by 3D quadrature: 0.002304 (no unit)
f from linear law, all ligands: 0.000808
f from linear law, per ligand: 0.000202
R^2 ratio for 5% larger 3p exponent: 1.2145
norm <L|L> with ligand overlap: 0.9447
d exponent 3.0 1/bohr: <d|L> = 0.1275, full f = 0.000777
  character from f = 0.3373, b^2 = 0.3509, Mulliken = 0.2638
  departure of full f from law: -3.88 %
d exponent 2.5 1/bohr: <d|L> = 0.2061, full f = 0.000721
  character from f = 0.3129, b^2 = 0.3509, Mulliken = 0.2156
  departure of full f from law: -10.83 %
b^2 = 0.2, d exponent 3.0: full f = 0.000437, law = 0.000461, departure = -5.23 %
b^2 = 0.4, d exponent 3.0: full f = 0.000889, law = 0.000922, departure = -3.59 %
b^2 = 0.6, d exponent 3.0: full f = 0.001345, law = 0.001382, departure = -2.74 %
polarized f, x and y: 0.001166, 0.001166
polarized f, z: 0.000000
no test failed
```
